# Why Local Power Absorption Can Turn Negative in a Warm Skin Layer: a program that tests the result

```python
"""
Result under test: in a warm, uniform plasma half-space (z > 0, specular wall)
the time-averaged power density P = Re(J E*)/2 can be negative in a layer,
while its integral over depth is positive.  The energy ledger is
    P = dS/dz + Q,   S = (n m/4) int F v |u|^2 dv,  Q = (n m nu/2) int F |u|^2 dv
u(z,v): mean transverse velocity of electrons with normal velocity v
F: normalized 1D Maxwellian, n: density, nu: momentum-loss rate
E, J: complex amplitudes with time factor exp(-i omega t)
S: flux of ordered energy, Q: collisional loss of ordered energy
kappa = plasma frequency / speed of light (inverse cold skin depth)
Internally SI units; printed numbers in engineering units.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import wofz
from scipy.integrate import quad, trapezoid, cumulative_trapezoid

q, m, mu0, eps0 = sc.e, sc.m_e, sc.mu_0, sc.epsilon_0


def thermal_speed(temp_ev):
    return np.sqrt(2 * q * temp_ev / m)


def inverse_skin(density):
    return np.sqrt(density * q**2 * mu0 / m)


def conductivity(k, density, temp_ev, nu, omega):
    kv = k * thermal_speed(temp_ev)
    return density * q**2 / m * np.sqrt(np.pi) * wofz((omega + 1j * nu) / kv) / kv


def skin_field(density, temp_ev, nu, omega, z, spacing):
    """Field, slope and current for E'(0) = -1.  The sum over k with a finite
    spacing describes a slab of width pi/spacing with a specular far wall and
    zero field slope there.  The cold-plasma part is summed in closed form."""
    kap = inverse_skin(density)
    k = np.arange(0, 400 * kap, spacing)
    k[0] = 1e-6 * kap
    sigma = conductivity(k, density, temp_ev, nu, omega)
    spectrum = 1 / (k**2 - 1j * omega * mu0 * sigma)
    weight = np.full(k.size, 2 * spacing / np.pi)
    weight[0] /= 2
    rest = weight * (spectrum - 1 / (k**2 + kap**2))
    cur = weight * sigma * spectrum
    cos_table = np.column_stack([rest.real, rest.imag, cur.real, cur.imag])
    sin_table = np.column_stack([(k * rest).real, (k * rest).imag])
    width = np.pi / spacing
    near, far = np.exp(-kap * z), np.exp(-kap * (2 * width - z))
    norm = 1 - np.exp(-2 * kap * width)
    field = (near + far) / (kap * norm) + 0j
    slope = -(near - far) / norm + 0j
    current = np.zeros(z.size, complex)
    for start in range(0, z.size, 200):
        part = slice(start, min(start + 200, z.size))
        phase = np.outer(z[part], k)
        c = np.cos(phase) @ cos_table
        s = np.sin(phase) @ sin_table
        field[part] += c[:, 0] + 1j * c[:, 1]
        current[part] = c[:, 2] + 1j * c[:, 3]
        slope[part] -= s[:, 0] + 1j * s[:, 1]
    total = trapezoid(sigma.real * np.abs(2 * spectrum)**2, k) / (4 * np.pi)
    return field, slope, current, total


def follow_electrons(field, step, speeds, nu, omega):
    """Integrate v u' + (nu - i omega) u = -(q/m) E along straight paths:
    inward from far away to the wall, specular reflection, then outward."""
    a = (nu - 1j * omega) * step / speeds
    decay = np.exp(-a)
    mean = (1 - decay) / a
    w_new = (1 - mean) / a
    w_old = mean - w_new
    push = -(q / m) * step / speeds
    to_wall = np.zeros((field.size, speeds.size), complex)
    from_wall = np.zeros_like(to_wall)
    for j in range(field.size - 2, -1, -1):
        to_wall[j] = to_wall[j + 1] * decay + push * (
            w_old * field[j + 1] + w_new * field[j])
    from_wall[0] = to_wall[0]
    for j in range(1, field.size):
        from_wall[j] = from_wall[j - 1] * decay + push * (
            w_old * field[j - 1] + w_new * field[j])
    return from_wall, to_wall


def power(current, field):
    return 0.5 * np.real(current * np.conj(field))


# ---------------- example: rough values for a low-pressure argon plasma, with a
# round, speed-independent rate coefficient.  The surface field only sets the
# scale of the linear result; sustaining this plasma would take a stronger field.
freq, n, temp = 13.56e6, 1e17, 5.0
pressure_mtorr, gas_temp, rate_coeff = 1.0, 300.0, 1e-13
surface_field = 100.0                      # V/m, equal to 1 V/cm
omega = 2 * np.pi * freq
gas_density = pressure_mtorr * 1e-3 * sc.torr / (sc.k * gas_temp)
nu = gas_density * rate_coeff
vth, kappa = thermal_speed(temp), inverse_skin(n)

# conductivity against direct velocity quadrature; the integrand is made
# dimensionless so that the integrator's absolute tolerance is meaningful
for k_test in (0.5 * kappa, kappa, 3 * kappa):
    def integrand(x):
        response = omega / (nu - 1j * omega + 1j * k_test * vth * x)
        return np.exp(-x * x) / np.sqrt(np.pi) * response
    options = dict(points=[omega / (k_test * vth)], limit=400,
                   epsabs=1e-10, epsrel=1e-10)
    re = quad(lambda x: integrand(x).real, -7, 7, **options)[0]
    im = quad(lambda x: integrand(x).imag, -7, 7, **options)[0]
    direct = n * q**2 / (m * omega) * (re + 1j * im)
    formula = conductivity(k_test, n, temp, nu, omega)
    assert abs(direct - formula) < 1e-6 * abs(formula)

# self-consistent field in the half-space
step = 0.02 / kappa
z = step * np.arange(2001)
E, dE, J, total_k = skin_field(n, temp, nu, omega, z, kappa / 30)
scale = surface_field / abs(E[0])
E, dE, J, total_k = E * scale, dE * scale, J * scale, total_k * scale**2
P = power(J, E)
poynting = np.imag(np.conj(E) * dE) / (2 * omega * mu0)

# current from electron trajectories (speeds graded toward zero)
node, wt = np.polynomial.legendre.leggauss(600)
t, wt = (node + 1) / 2, wt / 2
x = 5 * t**2
speeds = vth * x
share = wt * 10 * t * np.exp(-x**2) / np.sqrt(np.pi)
out, back = follow_electrons(E, step, speeds, nu, omega)
J_path = -q * n * (out + back) @ share
inside = slice(0, 1500)
err_J = np.max(np.abs(J_path - J)[inside]) / np.max(np.abs(J))
assert err_J < 3e-3

# Ampere's law by finite differences, with the trajectory current
curvature = (E[2:] - 2 * E[1:-1] + E[:-2]) / step**2
source = -1j * omega * mu0 * J_path[1:-1]
err_ampere = np.max(np.abs(curvature - source)[5:1500]) / np.max(np.abs(source))
assert err_ampere < 5e-3

# energy ledger: flux from trajectories against integrated power minus loss
S = n * m / 4 * (np.abs(out)**2 - np.abs(back)**2) @ (share * speeds)
Q = n * m * nu / 2 * (np.abs(out)**2 + np.abs(back)**2) @ share
total_z = trapezoid(P, z)
ledger = cumulative_trapezoid(P - Q, z, initial=0)
err_ledger = np.max(np.abs(S - ledger)[inside]) / total_z
assert err_ledger < 5e-3

# total absorption: depth integral, sum over wavenumbers, surface flux
assert total_z > 0
assert abs(total_k / total_z - 1) < 3e-3
assert abs(poynting[0] / total_z - 1) < 3e-3

# negative layer and its budget
first = int(np.flatnonzero(P < 0)[0])
last = first + int(np.flatnonzero(P[first:] > 0)[0])
low = first + int(np.argmin(P[first:last]))
assert P[low] < -1e-3 * P[0]
layer = slice(first, last + 1)
layer_work = trapezoid(P[layer], z[layer])
layer_loss = trapezoid(Q[layer], z[layer])
flux_drop = S[first] - S[last]
assert layer_work < 0
assert abs(flux_drop - (layer_loss - layer_work)) < 5e-3 * total_z
assert abs(poynting[last] - poynting[first] + layer_work) < 1e-3 * total_z

# power at the deepest point, split by where the driving field lies
outer_field = np.where(z < z[low] / 2, E, 0)
o2, b2 = follow_electrons(outer_field, step, speeds, nu, omega)
J_outer = -q * n * (o2[low] + b2[low]) @ share
P_outer = power(J_outer, E[low])
P_near = power(J_path[low] - J_outer, E[low])

# one speed, prescribed in-phase exponential field, no collisions
given = np.exp(-kappa * z) + 0j
o1, b1 = follow_electrons(given, step, np.array([vth]), 0.0, omega)
one_speed = power(-q * (o1 + b1)[:, 0], given)
denom = (kappa * vth)**2 + omega**2
predicted = q**2 / m * kappa * vth / denom * np.exp(-kappa * z) * np.cos(omega * z / vth)
assert np.max(np.abs(one_speed - predicted)) < 1e-3 * predicted[0]
one_total = q**2 / m * kappa**2 * vth**3 / denom**2
assert abs(trapezoid(one_speed, z) / one_total - 1) < 3e-3
assert one_speed.min() < 0 < one_total

# weaken thermal transport: same kinetic solver, temperature cut 400-fold
z_short = np.linspace(0, 5 / kappa, 301)
Ec, _, Jc, _ = skin_field(n, temp / 400, nu, omega, z_short, kappa / 30)
P_cold = power(Jc, Ec)
assert P_cold.min() > 0


def deepest(density, loss):
    zz = np.linspace(0, 10 / inverse_skin(density), 401)
    Ev, _, Jv, _ = skin_field(density, temp, loss, omega, zz,
                              inverse_skin(density) / 30)
    Pv = power(Jv, Ev)
    return 100 * Pv.min() / Pv[0], 100 * zz[np.argmin(Pv)]


more_loss, half_density = deepest(n, 3 * nu), deepest(n / 2, nu)

# metal end wall: add a second field source at the wall to make E vanish there
gap = 0.12
zg = np.linspace(0, gap, 401)
G, _, GJ, _ = skin_field(n, temp, nu, omega, zg, np.pi / gap)
ratio = G[-1] / G[0]
Eg, Jg = G - ratio * G[::-1], GJ - ratio * GJ[::-1]
Pg = power(Jg, Eg)
assert Pg.min() < 0 < trapezoid(Pg, zg)

debye = np.sqrt(eps0 * temp / (n * q))
log_coul = np.log(12 * np.pi * n * debye**3)
nu_coul = (4 * np.sqrt(2 * np.pi) * n * q**4 * log_coul
           / (3 * (4 * np.pi * eps0)**2 * np.sqrt(m) * (q * temp)**1.5))
B_surface = abs(dE[0]) / omega


def angle(i):
    return np.degrees(np.angle(J[i] * np.conj(E[i])))


print(f"frequency {freq/1e6:.2f} MHz; argon pressure {pressure_mtorr:.1f} mTorr")
print(f"gas temperature {gas_temp:.0f} K; rate coefficient {rate_coeff*1e6:.1e} cm3/s")
print(f"electron density {n/1e6:.1e} cm^-3; temperature {temp:.1f} eV")
print(f"surface field amplitude {surface_field/100:.2f} V/cm")
print(f"angular frequency {omega:.3e} 1/s; collision rate {nu:.3e} 1/s")
print(f"collision rate / angular frequency {nu/omega:.4f}")
print(f"thermal speed sqrt(2T/m) {vth*100:.3e} cm/s")
print(f"cold skin depth 1/kappa {100/kappa:.3f} cm")
print(f"thermal path per radian vth/omega {100*vth/omega:.3f} cm")
print(f"mean free path vth/nu {100*vth/nu:.1f} cm")
print(f"one-speed sign change pi*vth/(2 omega) {50*np.pi*vth/omega:.2f} cm")
print(f"one-speed minimum / surface power {100*one_speed.min()/one_speed[0]:.2f} %")
print(f"surface power density {P[0]*1e-3:.4f} mW/cm3")
print(f"negative layer (to one grid step) from {100*z[first]:.2f} to {100*z[last]:.2f} cm")
print(f"deepest point at {100*z[low]:.2f} cm: {P[low]*1e-3:.5f} mW/cm3")
print(f"deepest / surface power density {100*P[low]/P[0]:.2f} %")
print(f"field amplitude at deepest point {abs(E[low])/100:.4f} V/cm")
print(f"phase of J relative to E: surface {angle(0):.1f} deg")
print(f"phase of J relative to E: deepest point {angle(low):.1f} deg")
print(f"deepest point, current driven between wall and half depth {P_outer*1e-3:.5f} mW/cm3")
print(f"deepest point, current driven beyond half depth {P_near*1e-3:.5f} mW/cm3")
print(f"total absorbed, depth integral {total_z*0.1:.5f} mW/cm2")
print(f"total absorbed, wavenumber sum {total_k*0.1:.5f} mW/cm2")
print(f"total absorbed, surface flux {poynting[0]*0.1:.5f} mW/cm2")
print(f"absorbed before negative layer {trapezoid(P[:first+1], z[:first+1])*0.1:.5f} mW/cm2")
print(f"work in negative layer {layer_work*0.1:.5f} mW/cm2")
print(f"returned power / total {-100*layer_work/total_z:.2f} %")
print(f"ordered flux entering layer {S[first]*0.1:.5f} mW/cm2")
print(f"ordered flux leaving layer {S[last]*0.1:.5f} mW/cm2")
print(f"collisional loss in layer {layer_loss*0.1:.5f} mW/cm2")
print(f"field flux at layer start {poynting[first]*0.1:.5f} mW/cm2")
print(f"field flux at layer end {poynting[last]*0.1:.5f} mW/cm2")
print(f"ordered flux left at {100*z[1500]:.1f} cm / total {100*S[1500]/total_z:.1f} %")
print(f"T cut 400-fold: lowest P / surface P {P_cold.min()/P_cold[0]:.2e} (to 5 skin depths)")
print(f"3x collisions: deepest {more_loss[0]:.2f} % of surface, at {more_loss[1]:.2f} cm")
print(f"half density: deepest {half_density[0]:.2f} % of surface, at {half_density[1]:.2f} cm")
print(f"metal wall at {100*gap:.0f} cm: deepest {100*Pg.min()/Pg[0]:.2f} % of surface,"
      f" at {100*zg[np.argmin(Pg)]:.2f} cm")
print(f"surface rf magnetic field {B_surface*1e4:.3f} G")
print(f"rf cyclotron / angular frequency {q*B_surface/(m*omega):.3f}")
print(f"quiver speed / thermal speed {q*surface_field/(m*omega*vth):.3f}")
print(f"Coulomb collision rate {nu_coul:.2e} 1/s")
print(f"displacement term (omega/c)^2/kappa^2 {(omega/sc.c/kappa)**2:.1e}")
print(f"Debye length {debye*1e3:.4f} mm")
print(f"numerical errors: current {err_J:.1e}, Ampere {err_ampere:.1e}, ledger {err_ledger:.1e}")
print("every check passed")
```

Printed output:

```
frequency 13.56 MHz; argon pressure 1.0 mTorr
gas temperature 300 K; rate coefficient 1.0e-07 cm3/s
electron density 1.0e+11 cm^-3; temperature 5.0 eV
surface field amplitude 1.00 V/cm
angular frequency 8.520e+07 1/s; collision rate 3.219e+06 1/s
collision rate / angular frequency 0.0378
thermal speed sqrt(2T/m) 1.326e+08 cm/s
cold skin depth 1/kappa 1.680 cm
thermal path per radian vth/omega 1.557 cm
mean free path vth/nu 41.2 cm
one-speed sign change pi*vth/(2 omega) 2.45 cm
one-speed minimum / surface power -7.98 %
surface power density 55.9307 mW/cm3
negative layer (to one grid step) from 1.75 to 5.92 cm
deepest point at 2.55 cm: -3.15825 mW/cm3
deepest / surface power density -5.65 %
field amplitude at deepest point 0.1926 V/cm
phase of J relative to E: surface 65.9 deg
phase of J relative to E: deepest point 111.6 deg
deepest point, current driven between wall and half depth -5.06629 mW/cm3
deepest point, current driven beyond half depth 1.90791 mW/cm3
total absorbed, depth integral 31.65191 mW/cm2
total absorbed, wavenumber sum 31.64948 mW/cm2
total absorbed, surface flux 31.64949 mW/cm2
absorbed before negative layer 37.49841 mW/cm2
work in negative layer -6.05519 mW/cm2
returned power / total 19.13 %
ordered flux entering layer 31.11719 mW/cm2
ordered flux leaving layer 18.86216 mW/cm2
collisional loss in layer 6.19877 mW/cm2
field flux at layer start -5.84734 mW/cm2
field flux at layer end 0.20870 mW/cm2
ordered flux left at 50.4 cm / total 6.8 %
T cut 400-fold: lowest P / surface P 2.72e-05 (to 5 skin depths)
3x collisions: deepest -3.44 % of surface, at 2.86 cm
half density: deepest -7.25 % of surface, at 2.97 cm
metal wall at 12 cm: deepest -5.77 % of surface, at 2.55 cm
surface rf magnetic field 0.713 G
rf cyclotron / angular frequency 0.147
quiver speed / thermal speed 0.156
Coulomb collision rate 3.43e+05 1/s
displacement term (omega/c)^2/kappa^2 2.3e-05
Debye length 0.0526 mm
numerical errors: current 3.2e-05, Ampere 8.9e-05, ledger 9.7e-05
every check passed
```
